# Two close vibrational lines from path-integral data

## Problem

A model of water vapour as a process gas has two sharp vibrational lines of equal weight at the assumed wavenumbers 3600 cm⁻¹ and 3700 cm⁻¹. Its spectrum is assumed to vanish above a cutoff of 4000 cm⁻¹, and the temperature $T$ is 300 K. All results belong to this model.

Let $H$ be the Hamiltonian, $\mu$ a Hermitian dipole component that depends on the coordinates, $\beta=1/(k_BT)$ and $Z=\mathrm{Tr}\,e^{-\beta H}$. A path-integral simulation averages the product of $\mu$ at two points of a closed path, an imaginary time $\tau$ apart. It thereby estimates

$$C(\tau)=\frac1Z\,\mathrm{Tr}\left[e^{-(\beta-\tau/\hbar)H}\,\mu\,e^{-\tau H/\hbar}\,\mu\right],\qquad 0\le\tau\le\beta\hbar .$$

Write $t=\tau/(\beta\hbar)$ and $G(t)=C(\tau)/C(0)$. The data are $G(t_i)$ at $t_i=i/P$ for $i=1,\dots,N$, with $P$ = 32 time slices and $N$ = 16. Their errors are assumed unbiased, independent and Gaussian, with standard deviation $\epsilon$ = 0.001, and $\epsilon$ falls as the inverse square root of the number of samples. The spectrum is sought on a grid from zero to the cutoff in steps of 50 cm⁻¹.

1. Derive the kernel that maps the spectrum to the data.
2. Bound the number of terms needed to represent this kernel to accuracy $\epsilon$.
3. Count the spectral components that the data measure, and repeat the count for a noise of 0.00001.
4. Find the noise at which the doublet can be told from a single line, and from a line with two satellites.

## Solution

### 1. From spectrum to data

Measure the angular frequency $\omega$, or the wavenumber $\tilde\nu$, in thermal units:

$$x=\beta\hbar\omega=\frac{\tilde\nu}{k_BT/(hc)} .$$

Here $k_BT/(hc)$ = 208.5 cm⁻¹, and the path has a duration $\beta\hbar$ = 25.5 fs. The cutoff becomes $\Lambda=\beta\hbar\omega_{\max}$ = 19.2. The lines lie at $x_0\pm d$, with $x_0$ = 17.5 and $d$ = 0.240, so $d$ equals one grid step.

Insert eigenstates of $H$, with energies $E_a$, into the trace. This gives $G(t)=\int S(x)e^{-tx}\,dx$, where

$$S(x)=\frac{1}{Z\,C(0)}\sum_{a,b}e^{-\beta E_a}|\mu_{ab}|^2\,\delta\big(x-\beta(E_b-E_a)\big).$$

Exchanging $a$ and $b$ gives detailed balance, $S(-x)=e^{-x}S(x)$. The symmetrised spectrum $\rho(x)=S(x)+S(-x)$ is therefore $(1+e^{-x})S(x)$, and

$$G(t)=\int_{-\Lambda}^{\Lambda}K(t,x)\,\rho(x)\,dx,\qquad K(t,x)=\frac{e^{-tx}}{1+e^{-x}} .$$

Numerical analytic continuation is the inversion of this integral. Because $\rho$ is even and $K(t,-x)=K(1-t,x)$, the negative frequencies fold onto the positive ones:

$$G(t)=\int_0^\Lambda k(t,x)\,\rho(x)\,dx,\qquad k(t,x)=\frac{e^{-tx}+e^{-(1-t)x}}{1+e^{-x}}=\frac{\cosh[x(\tfrac12-t)]}{\cosh(x/2)} .$$

Since $k(0,x)=1$ and $G(0)=1$, the weight of $\rho$ on this interval is 1, and each line carries $\tfrac12$. The symmetry $G(t)=G(1-t)$ lets the data stop at $t=\tfrac12$.

### 2. The rank of the kernel

The $\epsilon$-rank $r_\epsilon$ is the smallest number of products, each a function of $t$ times a function of $x$, whose sum differs from the kernel by at most $\epsilon$ everywhere. Any explicit approximation gives an upper bound on it.

For $\Lambda\ge2$, set $m=\lceil\log_2\Lambda\rceil$, where the brackets mean rounding up. Cover the positive frequencies with $m+1$ dyadic panels:

$$[0,1],\ [1,2],\ [2,4],\ \dots,\ [2^{m-1},2^m].$$

On each panel, interpolate $f(x)=e^{-tx}$ by a polynomial of degree $p-1$ through $p$ Chebyshev nodes. For a smooth function on a panel of width $\ell$, the Chebyshev interpolation theorem bounds the error by

$$\frac{2}{p!}\left(\frac{\ell}{4}\right)^p\max\left|f^{(p)}\right| .$$

On a panel $[s,2s]$ the width is $s$, and $|f^{(p)}|\le t^pe^{-ts}$. The error is then at most

$$2\cdot4^{-p}\,\frac{(ts)^p}{p!}\,e^{-ts}\le2\cdot4^{-p},$$

because $(ts)^p/p!$ is one term of the series for $e^{ts}$. The panel width has dropped out. On $[0,1]$ the same bound holds, since $\ell=1$ and $|f^{(p)}|\le1$.

With nodes $x_l$ and Lagrange polynomials $L_l$, the interpolant is $\sum_{l=1}^{p}e^{-tx_l}L_l(x)$. Setting each $L_l$ to zero outside its panel gives $p$ products per panel. The factor $1/(1+e^{-x})$ is independent of $t$ and below 1, so it raises neither the count nor the error.

Negative frequencies double the count, through $K(t,-x)=K(1-t,x)$. Choosing $p$ so that $2\cdot4^{-p}\le\epsilon$ gives, for $0<\epsilon\le\tfrac12$,

$$\boxed{r_\epsilon\le2(m+1)\left\lceil\log_4\frac2\epsilon\right\rceil=O\!\left(\ln(\beta\hbar\omega_{\max})\,\ln\frac1\epsilon\right)}$$

In the folded kernel $k$, both exponentials share the same nodes. It therefore has an approximation with $(m+1)p$ products and an error of at most $4^{1-p}$.

For our cutoff $m$ = 5. An accuracy of 0.001 for $k$ is guaranteed by $p$ = 6, that is, by 36 products, however finely time and frequency are sampled.

### 3. Singular values and measured components

The grid has $M$ = 81 points $x_j=jd$, with $j=0,\dots,M-1$. They carry weights $w_j\ge0$ that sum to 1. The noise-free data vector is $Aw$, with $A_{ij}=k(t_i,x_j)$.

Write the singular value decomposition $A=\sum_n\sigma_nu_nv_n^{\mathsf T}$, with orthonormal vectors $u_n$, orthonormal vectors $v_n$ and $\sigma_1\ge\sigma_2\ge\dots$ By the Eckart–Young theorem, $\sigma_{r+1}$ is at most the norm of the difference between $A$ and any matrix of rank $r$ or less.

Step 2 supplies such a matrix with $r=(m+1)p$. Each of its $NM$ entries is wrong by at most $4^{1-p}$, so

$$\sigma_{(m+1)p+1}\le\sqrt{NM}\;4^{1-p}.$$

This also holds for $p=0$, because $0<k\le1$. Taking for $p$ the integer part of $(n-1)/(m+1)$ gives

$$\sigma_n\le16\sqrt{NM}\;4^{-(n-1)/(m+1)} .$$

The singular values thus fall at least exponentially.

Each $\sigma_n$ is the gain of one spectral component $q_n=v_n\cdot w$. Projecting the data on $u_n$ gives $\sigma_nq_n$ plus noise of standard deviation $\epsilon$. Dividing by the gain recovers $q_n$ with a standard error $\epsilon/\sigma_n$, which grows at least exponentially with $n$.

The component itself obeys $|q_n|\le\|w\|\le\sum_jw_j=1$, where $\|\cdot\|$ is the Euclidean norm. We call it measured if its standard error is below this limit, that is, if $\sigma_n>\epsilon$. The number of measured components then satisfies

$$n_\epsilon\le(m+1)\left\lceil\log_4\frac{4\sqrt{NM}}{\epsilon}\right\rceil .$$

The actual count follows from the eigenvalues $\sigma_n^2$ of $AA^{\mathsf T}$:

| $n$ | Gain $\sigma_n$ | Standard error $\epsilon/\sigma_n$ |
|---|---|---|
| 1 | 15 | 6.7 × 10⁻⁵ |
| 2 | 5.1 | 2.0 × 10⁻⁴ |
| 3 | 0.91 | 0.0011 |
| 4 | 0.10 | 0.010 |
| 5 | 0.0070 | 0.14 |
| 6 | 3.3 × 10⁻⁴ | 3.0 |
| 7 | 1.1 × 10⁻⁵ | 94 |

The data measure **5 components** of a spectrum with 81 grid weights. Lowering the noise to 0.00001 takes 10000 times as many samples and raises the count to **7**.

### 4. Testing the doublet

Compare the doublet with two rival spectra, both nonnegative and of unit weight. Let $k_j$ stand for the vector with entries $k(t_i,x_0+jd)$, and let $\Delta$ be the data of the doublet minus those of the rival.

A **single line** at $x_0$, or 3650 cm⁻¹, has the same mean frequency as the doublet. The difference is

$$\Delta=\tfrac12\,(k_{-1}-2k_0+k_1)=\tfrac12d^2\,\partial_x^2k+O(d^4).$$

A **line with satellites** has weight $\tfrac34$ at $x_0$ and $\tfrac18$ at each of $x_0\pm2d$. It also matches the variance $d^2$ of the doublet, and

$$\Delta=-\tfrac18\,(k_{-2}-4k_{-1}+6k_0-4k_1+k_2)=-\tfrac18d^4\,\partial_x^4k+O(d^6).$$

For two equally probable candidates in this Gaussian noise, the likelihood-ratio test minimises the error probability and picks the nearer data vector. It errs when the noise component directed towards the wrong candidate exceeds $\|\Delta\|/2$, so

$$P_{\rm err}=\tfrac12\,\mathrm{erfc}\!\left(\frac{\|\Delta\|}{2\sqrt2\,\epsilon}\right).$$

Require a margin of three standard deviations, which means $P_{\rm err}$ = 0.13 %. The noise must then be at most $\epsilon_*=\|\Delta\|/6$, and the number of samples must grow by the factor $(\epsilon/\epsilon_*)^2$. The finite differences give:

| Rival | $\lVert\Delta\rVert$ | $P_{\rm err}$ at the given noise | $\epsilon_*$ | Sample factor |
|---|---|---|---|---|
| Single line | 1.10 × 10⁻⁴ | 47.8 % | 1.83 × 10⁻⁵ | 3000 |
| Line with satellites | 5.52 × 10⁻⁸ | 49.999 % | 9.20 × 10⁻⁹ | 1.2 × 10¹⁰ |

At the given noise, both error probabilities are close to one half, the value for a guess. Imposing positivity cannot remove the ambiguity, because both rivals already satisfy it.

If a single line is taken as a premise, its position is the one unknown. Linearised least squares gives it a standard error of $\epsilon/\|\partial_xk\|$ in $x$, with the derivative taken at $x_0$. Multiplying by $k_BT/(hc)$ converts this to 5.4 cm⁻¹.

The same data therefore locate a single line to a small fraction of the splitting of 100 cm⁻¹, yet leave open whether the spectrum holds one, two or three lines.